**Flight averages and drift velocity in Monte Carlo transport**

For a carrier with acceleration `a`, stopped by collisions at constant rate `1/tau`, the drift velocity is `a*tau`, while an equal-weight mean of the flight velocities gives `a*tau/2`. Here `t` is the duration of a flight, `u` is its displacement divided by `t`, and `lambda` is a mean free path. The program asserts both values against sampled flights and against a clock-stepped ensemble that never draws flight durations. It also asserts the transient from rest, the mean duration `2*tau` of a flight found at a random time, and the survival of the factor 1/2 under thermal restarts at constant rate. For a rate `|v|/lambda` it asserts the ratios `pi/4` for starts from rest and `3*pi/16` for a thermal gas in a weak field. In the example the drift velocity is 1.353e6 cm/s and the equal-weight value is 6.765e5 cm/s; the clock ensemble gives 1.352e6 and 6.771e5 cm/s. The last part of the output sizes neglected effects from rough inputs typical of lightly doped silicon; these estimates are printed, not asserted.

## Numerical check

```python
"""
Result under test: for a carrier accelerated uniformly from rest between
collisions of constant rate 1/tau, the drift velocity is a*tau. Averaging the
mean velocity of each flight with equal weights gives a*tau/2; weighting by
flight duration restores a*tau.
Symbols: a = e*E/m acceleration, tau mean flight duration, t flight duration,
u = displacement/duration of one flight, lambda = mean free path.
Calculations are in SI, except for the reduced units of
thermal_path_averages; engineering units are used for printing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid

rng = np.random.default_rng(20241)
e, k_B, m_0, h = const.e, const.k, const.m_e, const.h

# Round model parameters
mass_ratio, tau, field, temperature = 0.26, 0.2e-12, 1.0e5, 300.0
mass = mass_ratio * m_0
a = e * field / mass
v_drift = a * tau
v_thermal = np.sqrt(k_B * temperature / mass)
CM = 100.0       # m/s to cm/s
MOB = 1.0e4      # m2/Vs to cm2/Vs


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def clock_ensemble(rate, particles=40000, steps_per_tau=50, length=20):
    """Step carriers on a common clock; durations are never sampled.

    Returns the ensemble velocity history, its late-time mean, and the
    equal-weight mean of the flight velocities of flights that end late.
    Midstep velocities remove the first-order time-step bias at constant
    rate; for a rate proportional to speed, a first-order bias remains.
    """
    dt = tau / steps_per_tau
    velocity = np.zeros(particles)
    history = []
    flight_sum, flight_count = 0.0, 0
    for step in range(length * steps_per_tau):
        middle = velocity + 0.5 * a * dt
        history.append(middle.mean())
        velocity += a * dt
        hit = rng.random(particles) < -np.expm1(-rate(middle) * dt)
        if step >= 8 * steps_per_tau:
            # the collision is placed at midstep; from rest,
            # displacement/duration is half the velocity there
            flight_sum += 0.5 * middle[hit].sum()
            flight_count += np.count_nonzero(hit)
        velocity[hit] = 0.0
    history = np.array(history)
    times = (np.arange(len(history)) + 0.5) * dt
    late = history[8 * steps_per_tau:].mean()
    return times, history, late, flight_sum / flight_count


# Two flights, worked from their displacements
two_t = np.array([0.1e-12, 0.3e-12])
two_x = 0.5 * a * two_t**2
two_u = two_x / two_t
two_equal = two_u.mean()
two_true = two_x.sum() / two_t.sum()

# Sampled flights from rest
n_flights = 4_000_000
t = rng.exponential(tau, n_flights)
x = 0.5 * a * t**2
u = x / t
equal_mc = u.mean()
weighted_mc = np.average(u, weights=t)
equal_err = u.std() / np.sqrt(n_flights)
weighted_err = (x - weighted_mc * t).std() / (np.sqrt(n_flights) * t.mean())
covariance_gap = np.mean((t - t.mean()) * (u - u.mean())) / t.mean()
assert abs(equal_mc / (v_drift / 2) - 1) < 0.005
assert abs(weighted_mc / v_drift - 1) < 0.01

# Independent clock simulation at constant rate
times, history, clock_v, clock_equal = clock_ensemble(
    lambda v: np.full_like(v, 1 / tau))
assert abs(clock_v / v_drift - 1) < 0.01
assert abs(clock_equal / (v_drift / 2) - 1) < 0.01
assert abs((equal_mc + covariance_gap) / clock_v - 1) < 0.015
early = times < 3 * tau
balance = v_drift * (1 - np.exp(-times[early] / tau))
transient_error = np.max(np.abs(history[early] - balance)) / v_drift
assert transient_error < 0.025   # ensemble noise is about 0.5 percent

# Flights found at random clock times
ends = np.cumsum(t)
picked = np.searchsorted(ends, rng.random(400_000) * ends[-1])
picked_duration = t[picked].mean()
picked_velocity = u[picked].mean()
assert abs(picked_duration / (2 * tau) - 1) < 0.015
assert abs(picked_velocity / v_drift - 1) < 0.015

# Thermal restart velocity, independent of flight duration
start = rng.normal(0, v_thermal, n_flights)
u_hot = start + 0.5 * a * t
x_hot = u_hot * t
hot_equal = u_hot.mean()
hot_weighted = x_hot.sum() / t.sum()
hot_equal_err = u_hot.std() / np.sqrt(n_flights)
hot_weighted_err = ((x_hot - hot_weighted * t).std()
                    / (np.sqrt(n_flights) * t.mean()))
assert abs(hot_equal - v_drift / 2) < 5 * hot_equal_err
assert abs(hot_weighted - v_drift) < 5 * hot_weighted_err
assert 5 * max(hot_equal_err, hot_weighted_err) < v_drift / 8

# Starts from rest with rate |v|/lambda, choosing lambda = a*tau**2
_, _, path_v, path_equal = clock_ensemble(
    lambda v: np.abs(v) / (a * tau**2))
path_ratio = path_equal / path_v
assert abs(path_ratio / (np.pi / 4) - 1) < 0.01
assert abs(path_v / (v_drift * np.sqrt(2 / np.pi)) - 1) < 0.01
assert abs(2 * path_equal / (v_drift * np.sqrt(np.pi / 2)) - 1) < 0.01


def thermal_path_averages(accel, speed_nodes=60, time_nodes=1601):
    """Rate |v|/lambda and isotropic thermal starts, by quadrature.

    Units here: lambda = 1 and sqrt(k_B*T/m) = 1. Starting speeds have
    weight v times the Maxwellian speed density.
    Returns drift velocity/accel and equal-weight velocity/accel.
    """
    node, weight = np.polynomial.legendre.leggauss(speed_nodes)
    speed0 = 3.5 * (node + 1)
    speed_weight = weight * speed0**3 * np.exp(-speed0**2 / 2)
    speed_weight /= speed_weight.sum()
    cosine, cosine_weight = np.polynomial.legendre.leggauss(16)
    starts = speed_weight[:, None] * cosine_weight[None, :] / 2
    scaled = np.linspace(0, 40, time_nodes)
    v0 = speed0[:, None, None]
    mu = cosine[None, :, None]
    time = scaled[None, None, :] / v0
    along = v0 * mu + accel * time
    speed = np.sqrt(along**2 + v0**2 * (1 - mu**2))
    survival = np.exp(-cumulative_trapezoid(
        speed / v0, scaled, axis=2, initial=0))
    duration = trapezoid(survival / v0, scaled, axis=2)
    distance = trapezoid(along * survival / v0, scaled, axis=2)
    flight_mean = v0 * mu + 0.5 * accel * time
    equal = trapezoid(flight_mean * speed * survival / v0, scaled, axis=2)
    drift = np.sum(starts * distance) / np.sum(starts * duration)
    return drift / accel, np.sum(starts * equal) / accel


small_field = 0.005
gas_drift, gas_equal = thermal_path_averages(small_field)
gas_ratio = gas_equal / gas_drift
half_drift, half_equal = thermal_path_averages(small_field / 2)
fine_drift, fine_equal = thermal_path_averages(small_field, 90, 2401)
field_shift = abs(half_equal / half_drift - gas_ratio)
grid_shift = abs(fine_equal / fine_drift - gas_ratio)
mean_speed = np.sqrt(8 / np.pi)
mean_inverse_speed = np.sqrt(2 / np.pi)
# finite-field corrections are well below these tolerances
assert abs(gas_drift / (2 * mean_inverse_speed / 3) - 1) < 0.015
assert abs(gas_equal / (1 / (2 * mean_speed)) - 1) < 0.015
assert abs(gas_ratio / (3 * np.pi / 16) - 1) < 0.015
assert grid_shift < 0.003 and field_shift < 0.01

# Rough sizes of neglected effects, in the regime of lightly doped silicon
mass_long, mass_trans = 0.92, 0.19
energy_time, density, breakdown = 0.4e-12, 1.0e21, 3.0e7
conductivity_mass = 3 / (1 / mass_long + 2 / mass_trans)
density_mass = 6**(2 / 3) * (mass_long * mass_trans**2)**(1 / 3) * m_0
band_density = 2 * (2 * np.pi * density_mass * k_B * temperature / h**2)**1.5
heating = 2 * e * field * v_drift * energy_time / (3 * k_B)
free_path = np.sqrt(8 / np.pi) * v_thermal * tau

print("MODEL INPUTS AND FORMULA VALUES")
show("Effective mass / electron mass", mass_ratio)
show("Mean flight duration tau", tau * 1e12, "ps")
show("Field", field / 1e5, "kV/cm")
show("Temperature", temperature, "K")
show("Acceleration", a, "m/s2")
show("Drift velocity a*tau", v_drift * CM, "cm/s")
show("Equal-weight value a*tau/2", v_drift * CM / 2, "cm/s")
show("Correct mobility", v_drift / field * MOB, "cm2/Vs")
show("Equal-weight apparent mobility", v_drift / field * MOB / 2, "cm2/Vs")
print("TWO FLIGHTS")
for i in range(2):
    print(f"Flight {i + 1}: {two_t[i]*1e12:.1f} ps, {two_x[i]*1e9:.4f} nm, "
          f"mean velocity {two_u[i]*CM:.4g} cm/s")
show("Equal-weight mean", two_equal * CM, "cm/s")
show("Total displacement / total time", two_true * CM, "cm/s")
print("SIMULATIONS, CONSTANT RATE")
show("Number of sampled flights", n_flights, "", "d")
show("Equal-weight mean", equal_mc * CM, "cm/s")
show("  standard error", equal_err * CM, "cm/s", ".2g")
show("Duration-weighted mean", weighted_mc * CM, "cm/s")
show("  standard error", weighted_err * CM, "cm/s", ".2g")
show("Covariance(t,u) / mean t", covariance_gap * CM, "cm/s")
show("Clock-ensemble drift velocity", clock_v * CM, "cm/s")
show("Clock-ensemble equal-weight mean", clock_equal * CM, "cm/s")
show("Largest transient deviation / (a*tau)", transient_error, "", ".2g")
show("Mean duration of flight at random time", picked_duration*1e12, "ps")
show("Thermal restarts, equal-weight mean", hot_equal * CM, "cm/s", ".3g")
show("  standard error", hot_equal_err * CM, "cm/s", ".2g")
show("Thermal restarts, duration-weighted", hot_weighted*CM, "cm/s", ".3g")
show("  standard error", hot_weighted_err * CM, "cm/s", ".2g")
print("RATE PROPORTIONAL TO SPEED")
show("From rest: equal-weight / drift, simulated", path_ratio)
show("From rest: pi/4", np.pi / 4)
show("From rest: pre-collision mean / drift", 2 * path_equal / path_v)
show("Thermal gas: equal-weight / drift, quadrature", gas_ratio)
show("Thermal gas: weak-field limit 3*pi/16", 3 * np.pi / 16)
show("  ratio shift on halving field", field_shift, "", ".2g")
show("  ratio shift on refining grid", grid_shift, "", ".2g")
print("NEGLECTED EFFECTS (rough inputs)")
show("Thermal velocity, one component", v_thermal * CM, "cm/s", ".3g")
show("Thermal mean free path", free_path * 1e9, "nm", ".2g")
show("Energy relaxation time, rough input", energy_time * 1e12, "ps")
show("Carrier temperature rise", heating, "K", ".2g")
print(f"Valley masses, rough inputs: {mass_long}, {mass_trans} electron masses")
show("Conductivity mass / electron mass", conductivity_mass, "", ".2g")
show("Drift in heavy-axis valley", e*field*tau/(mass_long*m_0)*CM,
     "cm/s", ".2g")
show("Drift in light-axis valley", e*field*tau/(mass_trans*m_0)*CM,
     "cm/s", ".2g")
show("Carrier density, rough input", density / 1e6, "cm^-3", ".1e")
show("Density / effective density of states", density/band_density, "", ".1e")
show("Breakdown field, rough input", breakdown / 1e5, "kV/cm", ".0f")
show("Field / breakdown field", field / breakdown, "", ".1e")
print("PASS")
```

Output:

```
MODEL INPUTS AND FORMULA VALUES
Effective mass / electron mass: 0.26
Mean flight duration tau: 0.2 ps
Field: 1 kV/cm
Temperature: 300 K
Acceleration: 6.765e+16 m/s2
Drift velocity a*tau: 1.353e+06 cm/s
Equal-weight value a*tau/2: 6.765e+05 cm/s
Correct mobility: 1353 cm2/Vs
Equal-weight apparent mobility: 676.5 cm2/Vs
TWO FLIGHTS
Flight 1: 0.1 ps, 0.3382 nm, mean velocity 3.382e+05 cm/s
Flight 2: 0.3 ps, 3.0441 nm, mean velocity 1.015e+06 cm/s
Equal-weight mean: 6.765e+05 cm/s
Total displacement / total time: 8.456e+05 cm/s
SIMULATIONS, CONSTANT RATE
Number of sampled flights: 4000000
Equal-weight mean: 6.772e+05 cm/s
  standard error: 3.4e+02 cm/s
Duration-weighted mean: 1.355e+06 cm/s
  standard error: 9.6e+02 cm/s
Covariance(t,u) / mean t: 6.774e+05 cm/s
Clock-ensemble drift velocity: 1.352e+06 cm/s
Clock-ensemble equal-weight mean: 6.771e+05 cm/s
Largest transient deviation / (a*tau): 0.0048
Mean duration of flight at random time: 0.4002 ps
Thermal restarts, equal-weight mean: 6.75e+05 cm/s
  standard error: 6.6e+03 cm/s
Thermal restarts, duration-weighted: 1.36e+06 cm/s
  standard error: 9.4e+03 cm/s
RATE PROPORTIONAL TO SPEED
From rest: equal-weight / drift, simulated: 0.7817
From rest: pi/4: 0.7854
From rest: pre-collision mean / drift: 1.563
Thermal gas: equal-weight / drift, quadrature: 0.5891
Thermal gas: weak-field limit 3*pi/16: 0.589
  ratio shift on halving field: 1.7e-05
  ratio shift on refining grid: 1.4e-05
NEGLECTED EFFECTS (rough inputs)
Thermal velocity, one component: 1.32e+07 cm/s
Thermal mean free path: 42 nm
Energy relaxation time, rough input: 0.4 ps
Carrier temperature rise: 4.2 K
Valley masses, rough inputs: 0.92, 0.19 electron masses
Conductivity mass / electron mass: 0.26
Drift in heavy-axis valley: 3.8e+05 cm/s
Drift in light-axis valley: 1.9e+06 cm/s
Carrier density, rough input: 1.0e+15 cm^-3
Density / effective density of states: 3.6e-05
Breakdown field, rough input: 300 kV/cm
Field / breakdown field: 3.3e-03
PASS
```
